# Why Lebedev grids need fewer points than product grids on the sphere: a numerical check

```python
"""Result under test: for odd degree L, Gauss-Legendre x uniform-azimuth grids
need (L+1)^2/2 points, Lebedev grids about (L+1)^2/3. Reasons tested:
 - a ring of L+1 points has an idle phase (2 useful parameters, not 3);
 - a generic octahedral orbit has 3 useful parameters per 48 points;
 - the surplus product points lie near the poles.
Symbols: L = highest degree integrated exactly, N = number of points,
I4 = x^4+y^4+z^4, I6 = x^2 y^2 z^2, weights sum to 1 (spherical mean).
Harmonics are normalized so that the spherical mean of |Y|^2 is 1."""
import itertools
import math
import numpy as np
import sympy as sp
from scipy.spatial import cKDTree
from scipy.special import lpmv
from pyscf import gto
from pyscf.dft import gen_grid

rng = np.random.default_rng(7)
carrier = gto.M(atom="H 0 0 0", spin=1, verbose=0)


def lebedev(n_points):
    """Tabulated angular grid, read out through a single shell of radius 1."""
    def shell(n, *args, **kwargs):
        return np.ones(1), np.ones(1)
    table = gen_grid.gen_atomic_grids(carrier, {"H": (1, n_points)},
                                      radi_method=shell, prune=None)
    xyz, volume = table["H"]
    return np.array(xyz), np.array(volume) / (4 * np.pi)


def ring_grid(n_theta, ring_sizes, phases=None):
    """Gauss-Legendre rings with given numbers of equally spaced points."""
    z, gauss_w = np.polynomial.legendre.leggauss(n_theta)
    sizes = np.broadcast_to(ring_sizes, n_theta)
    phases = np.zeros(n_theta) if phases is None else phases
    xyz, weights = [], []
    for zi, wi, n, start in zip(z, gauss_w, sizes, phases):
        phi = start + 2 * np.pi * np.arange(n) / n
        s = math.sqrt(1 - zi * zi)
        xyz.append(np.column_stack([s * np.cos(phi), s * np.sin(phi),
                                    np.full(n, zi)]))
        weights.append(np.full(n, wi / 2 / n))
    return np.vstack(xyz), np.concatenate(weights)


def next_l(l, m, z, current, previous):
    """Normalized associated Legendre recursion from l-1, l-2 to l."""
    a = math.sqrt((4 * l * l - 1) / (l * l - m * m))
    b = math.sqrt(((l - 1) ** 2 - m * m) / (4 * (l - 1) ** 2 - 1))
    return a * (z * current - b * previous)


def moment_errors(xyz, weights, l_max):
    """For every l, the largest quadrature error over all m."""
    errors = np.zeros(l_max + 1)
    x, y, z = xyz.T
    sectoral = weights.astype(complex)
    for m in range(l_max + 1):
        if m:
            sectoral = sectoral * (x + 1j * y) * math.sqrt((2*m + 1) / (2*m))
        previous, current = 0.0, sectoral
        for l in range(m, l_max + 1):
            if l > m:
                current, previous = next_l(l, m, z, current, previous), current
            errors[l] = max(errors[l], abs(current.sum() - (l == 0)))
    return errors


# The recursion against library Legendre functions at one point
z0 = 0.37
one_point = np.array([[math.sqrt(1 - z0**2), 0.0, z0]])
single = moment_errors(one_point, np.ones(1), 12)
for l in range(1, 13):
    direct = max(abs(lpmv(m, l, z0)) * math.sqrt(
        (2*l + 1) * math.factorial(l - m) / math.factorial(l + m))
        for m in range(l + 1))
    assert abs(single[l] - direct) < 1e-11


def invariants_by_characters(L):
    """Number of O_h-invariant harmonics with l <= L, from characters."""
    total = 0
    for l in range(0, L + 1, 2):  # inversion removes odd l
        chi = 2 * l + 1
        for number, angle in ((9, np.pi), (8, 2*np.pi/3), (6, np.pi/2)):
            chi += number * math.sin((l + 0.5)*angle) / math.sin(angle/2)
        assert abs(chi / 24 - round(chi / 24)) < 1e-9
        total += round(chi / 24)
    return total


def orbit_parameters(xyz):
    """Useful parameters, mirror-plane orbits, generic orbits of a grid."""
    counts = {}
    for p in np.sort(np.abs(xyz), axis=1):
        zeros = int(np.sum(p < 1e-9))
        equal = int(abs(p[0] - p[1]) < 1e-9) + int(abs(p[1] - p[2]) < 1e-9)
        if zeros == 2:
            kind = (6, 1, "vertex")
        elif zeros == 1 and equal == 1:
            kind = (12, 1, "edge")
        elif equal == 2:
            kind = (8, 1, "face")
        elif zeros == 1 or equal == 1:
            kind = (24, 2, "mirror")
        else:
            kind = (48, 3, "generic")
        counts[kind] = counts.get(kind, 0) + 1
    parameters, orbits = 0, {}
    for (size, free, name), number in counts.items():
        assert number % size == 0
        orbits[name] = number // size
        parameters += free * orbits[name]
    return parameters, orbits.get("mirror", 0), orbits.get("generic", 0)


# All tabulated Lebedev grids: true degree and parameter balance
degrees = list(range(3, 32, 2)) + list(range(35, 132, 6))
sizes = [6, 14, 26, 38, 50, 74, 86, 110, 146, 170, 194, 230, 266, 302, 350,
         434, 590, 770, 974, 1202, 1454, 1730, 2030, 2354, 2702, 3074, 3470,
         3890, 4334, 4802, 5294, 5810]
assert len(degrees) == len(sizes)
negative, worst, rows = [], 0.0, []
for L, n_points in zip(degrees, sizes):
    xyz, w = lebedev(n_points)
    assert len(w) == n_points
    err = moment_errors(xyz, w, L + 1)
    assert err[:L + 1].max() < 1e-10, (L, err[:L + 1].max())
    assert err[L + 1] > 1e-3, (L, err[L + 1])
    worst = max(worst, err[:L + 1].max())
    inv = invariants_by_characters(L)
    monomials = sum(1 for a in range(L//4 + 1) for b in range(L//6 + 1)
                    if 4*a + 6*b <= L)
    assert inv == monomials
    free, mirror, generic = orbit_parameters(xyz)
    assert free == inv, (L, free, inv)
    assert n_points >= (L//2 + 1)**2
    if w.min() < 0:
        negative.append(L)
    if L % 6 == 5:
        assert 3 * (n_points - 2) == (L + 1)**2
    if L in (5, 11, 17, 23, 35, 59, 131):
        rows.append((L, n_points, (L+1)**2//2, (L+1)**2/3, inv, free,
                     mirror, generic))

# Product grid: sufficient, minimal in both directions, idle ring phases
for L in (5, 11, 23):
    half = (L + 1)//2
    assert moment_errors(*ring_grid(half, L + 1), L).max() < 1e-12
    assert moment_errors(*ring_grid(half, L), L).max() > 1e-2
    assert moment_errors(*ring_grid(half - 1, L + 1), L).max() > 1e-2
    turned = ring_grid(half, L + 1, rng.uniform(0, 2*np.pi, half))
    phase_error = moment_errors(*turned, L).max()
    assert phase_error < 1e-12

# The icosahedron beats the naive parameter count
g = (1 + math.sqrt(5))/2
ico = np.array([p for s in (1, -1) for t in (g, -g)
                for p in ((0, s, t), (s, t, 0), (t, 0, s))], float)
ico /= np.linalg.norm(ico, axis=1)[:, None]
ico_err = moment_errors(ico, np.full(12, 1/12), 6)
assert ico_err[:6].max() < 1e-13 and ico_err[6] > 1e-2

# I4 and I6 are independent on the sphere except on mirror planes
X, Y, Z, u = sp.symbols("x y z u")
I4, I6 = X**4 + Y**4 + Z**4, X**2 * Y**2 * Z**2
jac = sp.Matrix([X**2 + Y**2 + Z**2, I4, I6]).jacobian([X, Y, Z]).det()
mirrors = X*Y*Z*(X**2 - Y**2)*(Y**2 - Z**2)*(Z**2 - X**2)
jac_ratio = sp.cancel(jac / mirrors)
assert jac_ratio.is_number and jac_ratio != 0


def sphere_mean(poly):
    """Exact mean of an even polynomial on the unit sphere."""
    total = sp.Integer(0)
    for powers, coefficient in sp.Poly(poly, X, Y, Z).terms():
        top = sp.prod([sp.factorial2(p - 1) if p else 1 for p in powers])
        total += coefficient * top / sp.factorial2(sum(powers) + 1)
    return total


# Degree-11 grid from five equations in five unknowns
invariants = [sp.Integer(1), I4, I4**2, I6, I4*I6]
means = [sphere_mean(f) for f in invariants]
check_xyz, check_w = ring_grid(8, 16)
for f, mean in zip(invariants, means):
    values = sp.lambdify((X, Y, Z), f, "numpy")(*check_xyz.T)
    assert abs(np.sum(check_w * values) - float(mean)) < 1e-13
A1, A2, A3, B = sp.symbols("A1 A2 A3 B")
orbit_values = [(sp.Integer(1), sp.Integer(0)),
                (sp.Rational(1, 2), sp.Integer(0)),
                (sp.Rational(1, 3), sp.Rational(1, 27)),
                (2*u**2 + (1 - 2*u)**2, u**2*(1 - 2*u))]
equations = []
for (a, b), mean in zip([(0, 0), (1, 0), (2, 0), (0, 1), (1, 1)], means):
    equations.append(sum(A * p**a * q**b for A, (p, q)
                         in zip((A1, A2, A3, B), orbit_values)) - mean)
linear = sp.solve(equations[:4], [A1, A2, A3, B], dict=True)[0]
roots = sp.solve(sp.cancel(sp.together(equations[4].subs(linear))), u)
roots = [r for r in roots if r.is_real and 0 < r < sp.Rational(1, 2)]
assert len(roots) == 1
u_star = roots[0]
totals = [sp.cancel(linear[A]).subs(u, u_star) for A in (A1, A2, A3, B)]
mean_1 = sphere_mean(sp.expand(I6*(I4 - sp.Rational(1, 3))))
mean_2 = sphere_mean(sp.expand((I4 - 1)*(I4 - sp.Rational(1, 2)) - 3*I6))
assert sp.simplify(mean_1/mean_2 + u_star/3) == 0


def orbit(point):
    return sorted({tuple(s*c for s, c in zip(signs, perm))
                   for perm in itertools.permutations(point)
                   for signs in itertools.product((1, -1), repeat=3)})


a_star = math.sqrt(u_star)
c_star = math.sqrt(1 - 2*u_star)
seeds = [(1.0, 0.0, 0.0), (math.sqrt(0.5), math.sqrt(0.5), 0.0),
         (math.sqrt(1/3),)*3, (a_star, a_star, c_star)]
orbits = [orbit(s) for s in seeds]
own_xyz = np.array([p for o in orbits for p in o])
own_w = np.concatenate([np.full(len(o), float(t)/len(o))
                        for o, t in zip(orbits, totals)])
assert len(own_w) == 50
assert moment_errors(own_xyz, own_w, 11).max() < 1e-12
table_xyz, table_w = lebedev(50)
distance, match = cKDTree(table_xyz).query(own_xyz)
assert distance.max() < 1e-10
assert np.allclose(table_w[match], own_w, atol=1e-12)

# Smooth test function exp(kappa n.x), many directions n
kappa = 3.0
directions = rng.normal(size=(2000, 3))
directions /= np.linalg.norm(directions, axis=1)[:, None]
exact = math.sinh(kappa)/kappa


def rms_error(xyz, w):
    value = np.exp(kappa * directions @ xyz.T) @ w
    return math.sqrt(np.mean((value/exact - 1)**2))


e_leb50 = rms_error(own_xyz, own_w)
e_prod50 = rms_error(*ring_grid(5, 10))
e_prod72 = rms_error(*ring_grid(6, 12))
assert e_leb50 < e_prod50 and e_prod72 < e_prod50

# Polar clustering at degree 131
L_big = 131
leb_xyz, _ = lebedev(5810)
prod_xyz, _ = ring_grid(66, 132)
band_leb = int(np.sum(np.abs(leb_xyz[:, 2]) < 0.5))
band_prod = int(np.sum(np.abs(prod_xyz[:, 2]) < 0.5))
assert abs(band_leb/len(leb_xyz) - 1/2) < 0.02
assert abs(band_prod/len(prod_xyz) - 1/3) < 0.02


def smallest_angle(xyz):
    chord = cKDTree(xyz).query(xyz, k=2)[0][:, 1].min()
    return math.degrees(2*math.asin(chord/2))


gap_leb, gap_prod = smallest_angle(leb_xyz), smallest_angle(prod_xyz)
assert gap_prod < gap_leb/5


def thinned_sizes(L, tolerance):
    """Ring sizes that drop only azimuthal orders below the tolerance."""
    z = np.polynomial.legendre.leggauss((L + 1)//2)[0]
    s = np.sqrt(1 - z*z)
    needed = np.ones(len(z), int)
    sectoral = np.ones(len(z))
    for m in range(L + 1):
        if m:
            sectoral = sectoral * s * math.sqrt((2*m + 1)/(2*m))
        previous, current = 0.0, sectoral
        largest = np.abs(current)
        for l in range(m + 1, L + 1):
            current, previous = next_l(l, m, z, current, previous), current
            largest = np.maximum(largest, np.abs(current))
        needed[largest > tolerance] = m + 1
    return needed


tolerance = 1e-6
thin = []
for L in (31, 131, 511):
    ring_sizes = thinned_sizes(L, tolerance)
    thin.append((L, int(ring_sizes.sum()), ring_sizes.sum()/(L + 1)**2))
    if L == 131:
        thin_error = moment_errors(*ring_grid(66, ring_sizes), L).max()
        polar_ring = int(ring_sizes[0])
        assert thin_error < tolerance
assert 0.5 >= thin[0][2] > thin[1][2] > thin[2][2] > 1/np.pi

print("L | N Lebedev | N product | (L+1)^2/3 | invariants | parameters"
      " | mirror orbits | generic orbits")
for r in rows:
    print("%d | %d | %d | %.1f | %d | %d | %d | %d" % r)
print("Lebedev grids tested:", len(sizes))
print("largest moment error, all Lebedev grids: %.1e" % worst)
print("degrees of Lebedev grids with negative weights:", negative)
print("N Lebedev / N product at L=131: %.4f" % (len(leb_xyz)/len(prod_xyz)))
print("product grid L=23, random ring phases, error: %.1e" % phase_error)
print("icosahedron: N = %d, 3N-3 = %d, conditions = %d"
      % (len(ico), 3*len(ico) - 3, 6**2))
print("icosahedron error for l<=5: %.1e, at l=6: %.3f"
      % (ico_err[:6].max(), ico_err[6]))
print("Jacobian of (r^2,I4,I6) / mirror-plane product:", jac_ratio)
print("means of 1, I4, I4^2, I6, I4*I6:", *means)
print("mean of I6(I4-1/3):", mean_1)
print("mean of (I4-1)(I4-1/2)-3*I6:", mean_2)
print("degree-11 grid: u = a^2 =", u_star)
print("a = %.8f, c = %.8f" % (a_star, c_star))
print("total orbit weights A1, A2, A3, B:", *totals)
print("weights per point: %.8f %.8f %.8f %.8f"
      % tuple(float(t)/len(o) for t, o in zip(totals, orbits)))
print("kappa = %.1f, exact mean sinh(kappa)/kappa = %.6f" % (kappa, exact))
print("relative rms error, Lebedev 50 points (L=11): %.2e" % e_leb50)
print("relative rms error, product 50 points (L=9): %.2e" % e_prod50)
print("relative rms error, product 72 points (L=11): %.2e" % e_prod72)
print("L=131, points with |z|<1/2: Lebedev %d, product %d"
      % (band_leb, band_prod))
print("L=131, points with |z|>=1/2: Lebedev %d, product %d"
      % (len(leb_xyz) - band_leb, len(prod_xyz) - band_prod))
print("L=131, smallest separation: Lebedev %.3f deg, product %.3f deg"
      % (gap_leb, gap_prod))
print("equatorial density/(L+1)^2, product, large-L limit: %.5f per sr" % (1/(4*np.pi**2)))
print("mean density/(L+1)^2, Lebedev: %.5f per sr"
      % (len(leb_xyz)/(4*np.pi)/(L_big + 1)**2))
print("thinned rings, tolerance %.0e:" % tolerance)
for L, total, ratio in thin:
    print("  L = %d: N = %d, N/(L+1)^2 = %.4f" % (L, total, ratio))
print("limit 1/pi = %.4f" % (1/np.pi))
print("thinned L=131: polar ring %d points, largest error %.1e"
      % (polar_ring, thin_error))
print("checks complete")
```

It prints:

```
L | N Lebedev | N product | (L+1)^2/3 | invariants | parameters | mirror orbits | generic orbits
5 | 14 | 18 | 12.0 | 2 | 2 | 0 | 0
11 | 50 | 72 | 48.0 | 5 | 5 | 1 | 0
17 | 110 | 162 | 108.0 | 10 | 10 | 4 | 0
23 | 194 | 288 | 192.0 | 16 | 16 | 5 | 1
35 | 434 | 648 | 432.0 | 33 | 33 | 9 | 4
59 | 1202 | 1800 | 1200.0 | 85 | 85 | 17 | 16
131 | 5810 | 8712 | 5808.0 | 385 | 385 | 41 | 100
Lebedev grids tested: 32
largest moment error, all Lebedev grids: 6.7e-15
degrees of Lebedev grids with negative weights: [13, 25, 27]
N Lebedev / N product at L=131: 0.6669
product grid L=23, random ring phases, error: 2.0e-15
icosahedron: N = 12, 3N-3 = 33, conditions = 36
icosahedron error for l<=5: 5.6e-16, at l=6: 1.136
Jacobian of (r^2,I4,I6) / mirror-plane product: 16
means of 1, I4, I4^2, I6, I4*I6: 1 3/5 41/105 1/105 1/231
mean of I6(I4-1/3): 4/3465
mean of (I4-1)(I4-1/2)-3*I6: -4/105
degree-11 grid: u = a^2 = 1/11
a = 0.30151134, c = 0.90453403
total orbit weights A1, A2, A3, B: 8/105 256/945 27/160 14641/30240
weights per point: 0.01269841 0.02257496 0.02109375 0.02017334
kappa = 3.0, exact mean sinh(kappa)/kappa = 3.339292
relative rms error, Lebedev 50 points (L=11): 4.78e-08
relative rms error, product 50 points (L=9): 2.41e-06
relative rms error, product 72 points (L=11): 3.70e-08
L=131, points with |z|<1/2: Lebedev 2968, product 2904
L=131, points with |z|>=1/2: Lebedev 2842, product 5808
L=131, smallest separation: Lebedev 0.958 deg, product 0.099 deg
equatorial density/(L+1)^2, product, large-L limit: 0.02533 per sr
mean density/(L+1)^2, Lebedev: 0.02653 per sr
thinned rings, tolerance 1e-06:
  L = 31: N = 454, N/(L+1)^2 = 0.4434
  L = 131: N = 6552, N/(L+1)^2 = 0.3760
  L = 511: N = 90024, N/(L+1)^2 = 0.3434
limit 1/pi = 0.3183
thinned L=131: polar ring 16 points, largest error 1.9e-08
checks complete
```
